# Avrami exponent and switched fraction from a ferroelectric current peak: a numerical check

```python
"""
Result under test: for a Kolmogorov-Avrami-Ishibashi (KAI) transient
    c(t) = 1 - exp(-(t/t0)^n),   i(t) = Q dc/dt,
the peak obeys  i_peak*t_peak/Q = (n-1)*exp(-(n-1)/n),  n > 1,
so a ratio of 0.607 means n = 2 and a switched fraction 1-exp(-1/2).
c: switched fraction, t0: characteristic time, n: Avrami exponent,
Q: total switched charge (2*Pr*area), i: switching current.
Material parameters are rough typical values for a hafnia-zirconia film.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def kai_fraction(t, n, t0=1.0):
    return -np.expm1(-(t / t0) ** n)


def peak_ratio(n):
    return (n - 1) * np.exp(-(n - 1) / n)


def exponent_from_ratio(ratio):
    return brentq(lambda n: peak_ratio(n) - ratio, 1 + 1e-9, 20)


def numeric_rate(fraction, t):
    h = 1e-4 * t
    return (fraction(t + h) - fraction(t - h)) / (2 * h)


def numeric_peak(fraction, t_low, t_high):
    """Peak time, peak rate and fraction there, by differentiating c(t)."""
    grid = np.geomspace(t_low, t_high, 1500)
    rates = np.array([numeric_rate(fraction, t) for t in grid])
    k = int(np.argmax(rates))
    assert 0 < k < len(grid) - 1
    scale = grid[k]
    best = minimize_scalar(
        lambda s: -numeric_rate(fraction, s * scale) * scale,
        bounds=(grid[k - 1] / scale, grid[k + 1] / scale),
        method="bounded", options={"xatol": 1e-9})
    t_peak = best.x * scale
    return t_peak, numeric_rate(fraction, t_peak), fraction(t_peak)


# --- Random nucleation: two different mechanisms that should give n = 2 ---
rng = np.random.default_rng(12)
trials = 100000


def first_arrival(mean_count, arrival_sampler):
    counts = rng.poisson(mean_count, trials)
    width = counts.max()
    present = np.arange(width) < counts[:, None]
    times = arrival_sampler((trials, width))
    return np.where(present, times, np.inf).min(axis=1)


half = 1.5   # unit density of fixed nuclei in a plane, unit wall speed
arrive_2d = first_arrival(
    (2 * half) ** 2,
    lambda shape: np.hypot(rng.uniform(-half, half, shape),
                           rng.uniform(-half, half, shape)))
span = 2.5   # unit nucleation rate on a line, unit wall speed
arrive_1d = first_arrival(
    2 * span * span,
    lambda shape: rng.uniform(0, span, shape)
    + np.abs(rng.uniform(-span, span, shape)))
deviations = []
for arrivals, t0_model in ((arrive_2d, 1 / np.sqrt(np.pi)), (arrive_1d, 1.0)):
    dev = max(abs(np.mean(arrivals <= s * t0_model)
                  - kai_fraction(s, 2)) for s in (0.3, 0.7, 1.0, 1.5, 2.0))
    assert dev < 0.008   # about five standard errors of the sampling
    deviations.append(dev)

# --- Peak relations against numerical differentiation of c(t) ---
for n in (1.3, 2.0, 2.7, 4.0):
    for t0_test in (1.0, 3.7):
        tp, rp, cp = numeric_peak(
            lambda t: kai_fraction(t, n, t0_test),
            0.02 * t0_test, 4 * t0_test)
        assert abs((tp / t0_test) ** n - (n - 1) / n) < 1e-4
        assert abs(tp * rp - peak_ratio(n)) < 1e-4
        assert abs(cp - (1 - np.exp(-(n - 1) / n))) < 1e-4
        assert abs(tp * rp / (1 - cp) - (n - 1)) < 1e-4
for n in (0.8, 1.0):   # no interior maximum
    rates = [numeric_rate(lambda t: kai_fraction(t, n), t)
             for t in np.geomspace(0.001, 4, 200)]
    assert np.all(np.diff(rates) < 0)

# --- Uniqueness of the exponent ---
ns = sp.symbols("n", positive=True)
log_ratio = sp.log(ns - 1) - (ns - 1) / ns
slope = (ns**2 - ns + 1) / (ns**2 * (ns - 1))
assert sp.simplify(sp.diff(log_ratio, ns) - slope) == 0
assert sp.discriminant(ns**2 - ns + 1, ns) < 0
assert sp.limit((ns - 1) * sp.exp(-(ns - 1) / ns), ns, sp.oo) == sp.oo

# --- Inverse problem, solved without the derived peak formula ---
given_ratio = 0.607


def ratio_from_definition(n):
    tp, rp, _ = numeric_peak(lambda t: kai_fraction(t, n), 0.02, 4)
    return tp * rp


n_numeric = brentq(lambda n: ratio_from_definition(n) - given_ratio,
                   1.3, 4, xtol=1e-7)
n_formula = exponent_from_ratio(given_ratio)
n_low = exponent_from_ratio(given_ratio - 0.0005)
n_high = exponent_from_ratio(given_ratio + 0.0005)
assert abs(n_numeric - n_formula) < 3e-4
assert n_low < 2 < n_high
n = 2.0
fraction_peak = 1 - np.exp(-(n - 1) / n)
dn_linear = 0.05 / (1 / (n - 1) - 1 / n**2)
dn_direct = (exponent_from_ratio(1.05 * peak_ratio(n))
             - exponent_from_ratio(0.95 * peak_ratio(n))) / 2
assert abs(dn_linear - dn_direct) < 0.001

# --- Worked capacitor, SI units inside ---
thickness, side, volts = 10e-9, 10e-6, 3.0
area = side**2
two_pr, eps_r, t0, resistance = 0.40, 30.0, 1e-6, 1e3
activation_field = 1e9
field = volts / thickness
charge = two_pr * area
t_peak = t0 * ((n - 1) / n) ** (1 / n)
i_peak = charge * peak_ratio(n) / t_peak
tp, rp, cp = numeric_peak(lambda t: kai_fraction(t, n, t0), 0.02*t0, 4*t0)
assert abs(i_peak / (charge * rp) - 1) < 1e-6


def current(t):
    return charge * n / t0 * (t / t0) ** (n - 1) * np.exp(-(t / t0) ** n)


charge_after = t0 * quad(lambda s: current(s * t0), t_peak / t0, 8)[0]
charge_before = t0 * quad(lambda s: current(s * t0), 0, t_peak / t0)[0]
assert abs(charge_after / (i_peak * t_peak) - 1) < 1e-6
assert abs(charge_before / charge - fraction_peak) < 1e-6

# --- Neglected effect: spread of local fields, independent regions ---
merz = activation_field / field
z = np.linspace(-4, 4, 161)
weights = np.exp(-z**2 / 2)
weights /= weights.sum()
spread_rows = []
for spread in (0.0, 0.05, 0.10, 0.15):
    local_t0 = np.exp(merz / (1 + spread * z) - merz)
    tp, rp, cp = numeric_peak(
        lambda t: float(np.sum(weights * kai_fraction(t, n, local_t0))),
        0.01, 5)
    spread_rows.append((spread, tp * rp, exponent_from_ratio(tp * rp),
                        1 + tp * rp / (1 - cp), cp))
assert abs(spread_rows[0][2] - 2) < 1e-4
assert abs(spread_rows[0][3] - 2) < 1e-4
for column in (1, 2, 3):
    assert np.all(np.diff([row[column] for row in spread_rows]) < 0)

# --- Neglected effect: series resistance with feedback on wall speed ---
capacitance = epsilon_0 * eps_r * area / thickness


def circuit_peak(r_series):
    """Fixed nuclei, planar growth; u is wall travel in reduced units."""
    def speed(v):
        v = np.maximum(v, 0.05)
        return np.exp(merz - activation_field * thickness / v)

    def polarization_rate(u, v):
        return 2 * u * np.exp(-u**2) * speed(v)

    def rhs(s, y):
        u, v = y
        i_switch = charge * polarization_rate(u, v) / t0
        return [speed(v),
                ((volts - v) / r_series - i_switch) * t0 / capacitance]

    sol = solve_ivp(rhs, (0, 3), [0.0, 0.0], method="Radau",
                    rtol=1e-8, atol=1e-10, dense_output=True)
    assert sol.success
    s = np.linspace(0.1, 2.9, 20001)
    u, v = sol.sol(s)
    rate = polarization_rate(u, v)
    k = int(np.argmax(rate))
    return s[k], s[k] * rate[k], volts - v[k]


_, ratio_small_r, _ = circuit_peak(10.0)
assert abs(ratio_small_r - peak_ratio(2)) < 3e-3
s_circuit, ratio_circuit, drop_circuit = circuit_peak(resistance)

# --- Other neglected effects and common mistakes ---
linear_charge = capacitance * volts
n_linear = exponent_from_ratio(
    peak_ratio(n) * charge / (charge + linear_charge))
n_wrong_pr = exponent_from_ratio(2 * peak_ratio(n))
leak_density = 1e2            # A/m^2, rough
leak_share = leak_density * area / i_peak
power = i_peak * volts
k_film, k_substrate = 1.0, 100.0   # W/(m K), rough
heating = power * (thickness / (k_film * area) + 1 / (k_substrate * side))
breakdown_field = 4.5e8       # V/m, rough
t_room, t_hot = 300.0, 358.0
hot_factor = np.exp(merz * (t_room / t_hot - 1))

print(f"Given ratio i_peak*t_peak/Q: {given_ratio:.3f}")
print(f"Exponent from numerical transient: {n_numeric:.4f}")
print(f"Exponent from formula: {n_formula:.4f}")
print(f"Exponent range from rounding: {n_low:.4f} to {n_high:.4f}")
print(f"Ratio for n = 2: {peak_ratio(2):.4f}")
print(f"Fraction switched at peak, n = 2: {fraction_peak:.4f}")
print(f"Exponent error for 5 % ratio error: {dn_linear:.3f}")
print(f"Max deviation, fixed nuclei in plane: {deviations[0]:.4f}")
print(f"Max deviation, steady nucleation on line: {deviations[1]:.4f}")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Electrode side: {side*1e6:.0f} um")
print(f"Applied voltage: {volts:.1f} V")
print(f"Applied field: {field/1e8:.1f} MV/cm")
print(f"Switched polarization 2Pr: {two_pr*100:.0f} uC/cm2")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Characteristic time t0: {t0*1e6:.2f} us")
print(f"Activation field: {activation_field/1e8:.0f} MV/cm")
print(f"Total switched charge: {charge*1e12:.1f} pC")
print(f"Peak time: {t_peak*1e6:.3f} us")
print(f"Peak current: {i_peak*1e6:.1f} uA")
print(f"Charge switched before peak: {charge_before*1e12:.2f} pC")
print(f"Charge switched after peak: {charge_after*1e12:.2f} pC")
print("Field spread: ratio, n from ratio, n from rest charge, c at peak")
for spread, ratio, n_ratio, n_rest, cp in spread_rows:
    print(f"  {100*spread:.0f} %: {ratio:.4f}, {n_ratio:.3f}, "
          f"{n_rest:.3f}, {cp:.3f}")
print(f"Series resistance: {resistance/1e3:.1f} kohm")
print(f"Linear capacitance: {capacitance*1e12:.2f} pF")
print(f"RC time: {resistance*capacitance*1e9:.2f} ns")
print(f"Voltage drop at peak with circuit: {drop_circuit*1e3:.1f} mV")
print(f"Peak time with circuit: {s_circuit*t0*1e6:.3f} us")
print(f"Ratio with circuit: {ratio_circuit:.4f}")
print(f"Apparent n with circuit: {exponent_from_ratio(ratio_circuit):.3f}")
print(f"Linear dielectric charge: {linear_charge*1e12:.2f} pC")
print(f"Apparent n if linear charge is left in Q: {n_linear:.3f}")
print(f"Apparent n if Pr replaces 2Pr: {n_wrong_pr:.3f}")
print(f"Rough leakage density: {leak_density/1e4:.2f} A/cm2")
print(f"Leakage over peak current: {100*leak_share:.3f} %")
print(f"Rough heating at peak power: {heating:.2f} K")
print(f"Rough breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"Applied over breakdown field: {field/breakdown_field:.2f}")
print(f"t0 at {t_hot:.0f} K over t0 at {t_room:.0f} K: {hot_factor:.3f}")
print("checks complete")
```

Output:

```
Given ratio i_peak*t_peak/Q: 0.607
Exponent from numerical transient: 2.0010
Exponent from formula: 2.0010
Exponent range from rounding: 1.9999 to 2.0021
Ratio for n = 2: 0.6065
Fraction switched at peak, n = 2: 0.3935
Exponent error for 5 % ratio error: 0.067
Max deviation, fixed nuclei in plane: 0.0012
Max deviation, steady nucleation on line: 0.0027
Film thickness: 10 nm
Electrode side: 10 um
Applied voltage: 3.0 V
Applied field: 3.0 MV/cm
Switched polarization 2Pr: 40 uC/cm2
Relative permittivity: 30
Characteristic time t0: 1.00 us
Activation field: 10 MV/cm
Total switched charge: 40.0 pC
Peak time: 0.707 us
Peak current: 34.3 uA
Charge switched before peak: 15.74 pC
Charge switched after peak: 24.26 pC
Field spread: ratio, n from ratio, n from rest charge, c at peak
  0 %: 0.6065, 2.000, 2.000, 0.393
  5 %: 0.5683, 1.917, 1.903, 0.370
  10 %: 0.4859, 1.745, 1.714, 0.320
  15 %: 0.4046, 1.585, 1.553, 0.269
Series resistance: 1.0 kohm
Linear capacitance: 2.66 pF
RC time: 2.66 ns
Voltage drop at peak with circuit: 33.1 mV
Peak time with circuit: 0.730 us
Ratio with circuit: 0.6031
Apparent n with circuit: 1.992
Linear dielectric charge: 7.97 pC
Apparent n if linear charge is left in Q: 1.785
Apparent n if Pr replaces 2Pr: 3.472
Rough leakage density: 0.01 A/cm2
Leakage over peak current: 0.029 %
Rough heating at peak power: 0.11 K
Rough breakdown field: 4.5 MV/cm
Applied over breakdown field: 0.67
t0 at 358 K over t0 at 300 K: 0.583
checks complete
```
